# Apparent activation energy when a life test ignores channel self-heating: verification in Python

```python
"""
Result under test: an Arrhenius life t = t0*exp(E/(k*Tc)), plotted against
the baseplate temperature Tb instead of the channel temperature Tc = Tb + D,
has the local apparent activation energy
    Ea = k*d(ln t)/d(1/Tb) = E*(Tb/(Tb + D))**2
when the rise D is constant; for Tb = 450 K and D = 50 K, Ea = 0.81*E.
E: true activation energy (eV), k: Boltzmann constant (eV/K), t0: constant.
Also tested: finite test ranges, extrapolation, and departures from constant D.
"""
import numpy as np
from scipy.constants import k as k_joule, e as charge
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

K_EV = k_joule / charge
E_TRUE = 1.8                 # eV, rough value for a GaN transistor
T_BASE, RISE = 450.0, 50.0   # K
T_CHAN = T_BASE + RISE
T_USE = 350.0                # K, use baseplate


def log_life(t_channel, energy=E_TRUE):
    """ln(t/t0) for the Arrhenius law."""
    return energy / (K_EV * t_channel)


def apparent_ratio(channel, t_base, energy=E_TRUE, law=log_life):
    """Ea/E from a central difference of ln t in the variable 1/Tb."""
    x = 1.0 / t_base
    h = 1e-3 * x
    upper = law(channel(1.0 / (x + h)), energy)
    lower = law(channel(1.0 / (x - h)), energy)
    return K_EV * (upper - lower) / (2 * h) / energy


def constant_rise(t_base):
    return t_base + RISE


# Main result, for several energies, baseplates and rises
for energy in (0.7, 1.8, 2.5):
    for base in (350.0, 450.0, 550.0):
        for rise in (0.0, 50.0, 150.0):
            numeric = apparent_ratio(lambda t: t + rise, base, energy)
            assert abs(numeric - (base / (base + rise))**2) < 1e-6
ratio = apparent_ratio(constant_rise, T_BASE)
assert abs(ratio - 0.81) < 1e-6

# Finite range of test temperatures
bases = np.array([430.0, 450.0, 470.0])
chans = bases + RISE
lives = log_life(chans)
secant = K_EV * (lives[0] - lives[2]) / (1/bases[0] - 1/bases[2]) / E_TRUE
assert abs(secant - bases[0]*bases[2]/(chans[0]*chans[2])) < 1e-10
fit = np.polyfit(1000.0 / bases, lives, 1)[0] * 1000.0 * K_EV / E_TRUE
local_low = apparent_ratio(constant_rise, bases[0])
local_high = apparent_ratio(constant_rise, bases[2])
assert local_low < fit < local_high
assert abs(fit - ratio) < 2e-3   # curvature of the plot over 40 K

# Extrapolation to the use baseplate with the same rise
x0, x_use = 1 / T_BASE, 1 / T_USE
gain_true = log_life(T_USE + RISE) - log_life(T_CHAN)
gain_tangent = ratio * E_TRUE / K_EV * (x_use - x0)
gain_mixed = ratio * gain_true   # apparent energy, correct channel values
gap = (E_TRUE / K_EV * RISE * (x_use - x0)**2
       / ((1 + RISE*x0)**2 * (1 + RISE*x_use)))
assert abs(gain_tangent - gain_true - gap) < 1e-5
assert gain_mixed < gain_true < gain_tangent

# Conductivity falling with temperature, heat flow in a half-cylinder
KAPPA_300, N_KAPPA = 400.0, 1.3        # W/(m K) at 300 K; exponent (rough)
R_IN, R_OUT = 0.5e-6, 100e-6           # m


def conduct(t_base, power, exponent=N_KAPPA):
    """Channel temperature from the radial heat equation; power in W/m."""
    def slope(_, temp):
        return power / (np.pi * KAPPA_300 * (temp / 300.0)**(-exponent))
    sol = solve_ivp(slope, (0.0, np.log(R_OUT / R_IN)), [t_base],
                    method="DOP853", rtol=1e-11, atol=1e-9)
    assert sol.success
    return sol.y[0, -1]


def power_for_rise(exponent):
    return brentq(lambda p: conduct(T_BASE, p, exponent) - T_CHAN,
                  100.0, 20000.0, xtol=1e-8, rtol=1e-13)


for exponent in (0.0, 0.7, N_KAPPA, 2.0):
    p_fixed = power_for_rise(exponent)
    numeric = apparent_ratio(lambda t: conduct(t, p_fixed, exponent), T_BASE)
    assert abs(numeric - (T_BASE / T_CHAN)**(2 - exponent)) < 1e-5
power = power_for_rise(N_KAPPA)
ratio_kappa = apparent_ratio(lambda t: conduct(t, power), T_BASE)
rise_low = conduct(bases[0], power) - bases[0]
rise_high = conduct(bases[2], power) - bases[2]

# Power falling as Tc**(-m) at fixed bias, constant thermal resistance
M_POWER = 1.0


def fixed_bias(t_base):
    return brentq(lambda t: t_base + RISE*(t/T_CHAN)**(-M_POWER) - t,
                  t_base, t_base + 200.0, xtol=1e-11)


ratio_bias = apparent_ratio(fixed_bias, T_BASE)
assert abs(ratio_bias
           - (T_BASE/T_CHAN)**2 / (1 + M_POWER*RISE/T_CHAN)) < 1e-5


# Both departures together
def both(t_base):
    return brentq(
        lambda t: conduct(t_base, power*(t/T_CHAN)**(-M_POWER)) - t,
        t_base, t_base + 200.0, xtol=1e-10)


ratio_both = apparent_ratio(both, T_BASE)
assert ratio_bias < ratio_both < ratio_kappa


# Life prefactor proportional to 1/T
def log_life_prefactor(t_channel, energy):
    return log_life(t_channel, energy) - np.log(t_channel)


ratio_pref = apparent_ratio(constant_rise, T_BASE, law=log_life_prefactor)
assert abs(ratio_pref
           - (T_BASE/T_CHAN)**2 * (1 + K_EV*T_CHAN/E_TRUE)) < 1e-5

# Error of 10 K in the rise
ratio_40 = apparent_ratio(lambda t: t + 40.0, T_BASE)
ratio_60 = apparent_ratio(lambda t: t + 60.0, T_BASE)

print(f"Boltzmann constant: {K_EV:.6e} eV/K")
print(f"true activation energy (input): {E_TRUE:.2f} eV")
print(f"baseplate temperature (input): {T_BASE:.0f} K")
print(f"channel rise (input): {RISE:.0f} K")
print(f"channel temperature: {T_CHAN:.0f} K")
print(f"temperature ratio Tb/Tc: {T_BASE/T_CHAN:.4f}")
print(f"local Ea/E by finite difference: {ratio:.6f}")
print(f"apparent activation energy: {ratio*E_TRUE:.3f} eV")
print(f"energy recovered as Ea/(Tb/Tc)^2: "
      f"{ratio*E_TRUE/(T_BASE/T_CHAN)**2:.3f} eV")
print("test baseplates (input):", *[f"{b:.0f}" for b in bases], "K")
print(f"local Ea/E at lowest test baseplate: {local_low:.4f}")
print(f"local Ea/E at highest test baseplate: {local_high:.4f}")
print(f"two-point Ea/E, lowest and highest: {secant:.4f}")
print(f"three-point fitted Ea/E: {fit:.4f}")
print(f"use baseplate (input): {T_USE:.0f} K")
print(f"use channel temperature: {T_USE + RISE:.0f} K")
print(f"ln(life use/life test), true: {gain_true:.3f}")
print(f"ln(life use/life test), baseplate tangent: {gain_tangent:.3f}")
print(f"ln(life use/life test), Ea with channel T: {gain_mixed:.3f}")
print(f"life ratio use/test, true: {np.exp(gain_true):.3e}")
print(f"life ratio use/test, baseplate tangent: {np.exp(gain_tangent):.3e}")
print(f"life ratio use/test, Ea with channel T: {np.exp(gain_mixed):.3e}")
print(f"tangent life / true life: {np.exp(gain_tangent-gain_true):.3f}")
print(f"true life / life from Ea with channel T: "
      f"{np.exp(gain_true-gain_mixed):.2f}")
print(f"conductivity at 300 K (input): {KAPPA_300:.0f} W/(m K)")
print(f"conductivity exponent n (input): {N_KAPPA:.1f}")
print(f"half-cylinder radii (input): {R_IN*1e6:.1f}, {R_OUT*1e6:.0f} um")
print(f"power per gate width for the rise: {power/1000:.2f} W/mm")
print(f"constant-power rise at {bases[0]:.0f} K: {rise_low:.2f} K")
print(f"constant-power rise at {bases[2]:.0f} K: {rise_high:.2f} K")
print(f"Ea/E, constant power and kappa ~ T^-n: {ratio_kappa:.4f}")
print(f"power exponent m at fixed bias (input): {M_POWER:.1f}")
print(f"Ea/E, power ~ Tc^-m, constant resistance: {ratio_bias:.4f}")
print(f"Ea/E, both departures together: {ratio_both:.4f}")
print(f"thermal energy k*Tc: {K_EV*T_CHAN:.4f} eV")
print(f"Ea/E, life prefactor ~ 1/T: {ratio_pref:.4f}")
print(f"Ea/E if the rise is 40 K: {ratio_40:.4f}")
print(f"Ea/E if the rise is 60 K: {ratio_60:.4f}")
print("checks complete")
```

It prints:

```
Boltzmann constant: 8.617333e-05 eV/K
true activation energy (input): 1.80 eV
baseplate temperature (input): 450 K
channel rise (input): 50 K
channel temperature: 500 K
temperature ratio Tb/Tc: 0.9000
local Ea/E by finite difference: 0.810000
apparent activation energy: 1.458 eV
energy recovered as Ea/(Tb/Tc)^2: 1.800 eV
test baseplates (input): 430 450 470 K
local Ea/E at lowest test baseplate: 0.8025
local Ea/E at highest test baseplate: 0.8169
two-point Ea/E, lowest and highest: 0.8097
three-point fitted Ea/E: 0.8096
use baseplate (input): 350 K
use channel temperature: 400 K
ln(life use/life test), true: 10.444
ln(life use/life test), baseplate tangent: 10.742
ln(life use/life test), Ea with channel T: 8.460
life ratio use/test, true: 3.434e+04
life ratio use/test, baseplate tangent: 4.628e+04
life ratio use/test, Ea with channel T: 4.721e+03
tangent life / true life: 1.348
true life / life from Ea with channel T: 7.27
conductivity at 300 K (input): 400 W/(m K)
conductivity exponent n (input): 1.3
half-cylinder radii (input): 0.5, 100 um
power per gate width for the rise: 6.53 W/mm
constant-power rise at 430 K: 47.09 K
constant-power rise at 470 K: 52.96 K
Ea/E, constant power and kappa ~ T^-n: 0.9289
power exponent m at fixed bias (input): 1.0
Ea/E, power ~ Tc^-m, constant resistance: 0.7364
Ea/E, both departures together: 0.8391
thermal energy k*Tc: 0.0431 eV
Ea/E, life prefactor ~ 1/T: 0.8294
Ea/E if the rise is 40 K: 0.8434
Ea/E if the rise is 60 K: 0.7785
checks complete
```
